**Power loss from the imaginary part of an effective index**

A mode with effective index n′ + iκ at vacuum wavelength λ loses power at the rate α = 4πκ/λ, or (10/ln 10)α in decibels per length. For κ = 10⁻⁶ at 1550 nm the program prints 0.3521 dB/cm; using the amplitude coefficient 2πκ/λ in place of α gives 0.1760 dB/cm. The program solves a slab mode by finite differences and asserts that the ratio of absorbed to guided power agrees with α to one part in ten thousand. It also carries the coupled electric and magnetic fields of a plane wave in short steps through a uniform medium with the mode's complex index, and asserts that the loss read from the power flux, and from the amplitude with 20 log₁₀, agrees with the formula. A wavelength scan of a 1 cm layer in air confirms the formula for the facet fringes, whose swing is about 3.8 dB in a plane-wave estimate. With rough silicon coefficients, nonlinear absorption adds about 0.003 dB over 1 cm at 1 mW and 0.045 dB at 10 mW, and each value is asserted to lie between bounds set by the local absorption at the two ends.

## Verification by program

```python
"""
Result under test: a mode with complex effective index n + i*kappa loses
power at the rate alpha = 4*pi*kappa/wavelength (vacuum wavelength), which is
(10/ln 10)*alpha in decibels per length. For kappa = 1e-6 at 1550 nm this is
about 0.35 dB/cm; using the amplitude rate instead of alpha gives half.
Fields vary as exp(i*beta*z - i*omega*t), beta = k0*(n + i*kappa).
Checks: absorbed power in a slab mode, and stepwise field propagation.
Facet reflection and nonlinear absorption are sized as neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigs

# Inputs
kappa = 1.0e-6
wavelength_nm = 1550.0
wavelength_cm = wavelength_nm * 1e-7
core_index, clad_index, core_nm = 3.48, 1.44, 220.0   # rough SOI values

# Derived formula
k0_cm = 2 * np.pi / wavelength_cm
amplitude_rate = k0_cm * kappa
alpha = 2 * amplitude_rate
db_factor = 10 / np.log(10)
loss_db = db_factor * alpha
halved_db = db_factor * amplitude_rate
doubled_db = 2 * db_factor * alpha

# Slab TE mode by finite differences, with absorption in the core
k0_nm = 2 * np.pi / wavelength_nm
step_nm = 2.0
x_nm = (np.arange(-600, 600) + 0.5) * step_nm


def slab_mode(core_kappa):
    """Return complex effective index, field and permittivity profile."""
    eps = np.where(np.abs(x_nm) < core_nm / 2,
                   (core_index + 1j * core_kappa)**2, clad_index**2 + 0j)
    coupling = 1 / (k0_nm * step_nm)**2
    side = np.full(len(x_nm) - 1, coupling, dtype=complex)
    matrix = diags([side, eps - 2 * coupling, side], [-1, 0, 1], format="csc")
    values, vectors = eigs(matrix, k=1, sigma=core_index**2,
                           v0=np.ones(len(x_nm), dtype=complex))
    return np.sqrt(values[0]), vectors[:, 0], eps


trial_index, _, _ = slab_mode(1e-6)
core_kappa = 1e-6 * kappa / trial_index.imag
mode_index, field, eps = slab_mode(core_kappa)
assert abs(mode_index.imag / kappa - 1) < 1e-4


def dispersion(n):
    q = k0_nm * np.sqrt(core_index**2 - n**2)
    g = k0_nm * np.sqrt(n**2 - clad_index**2)
    return q * np.tan(q * core_nm / 2) - g


analytic_index = brentq(dispersion, clad_index + 1e-9, core_index - 1e-9)
# Finite-difference error of the 2 nm grid sets this tolerance
assert abs(mode_index.real - analytic_index) < 2e-3

# Energy balance in SI units: absorbed power per length / guided power
omega = 2 * np.pi * const.c / (wavelength_nm * 1e-9)
beta_si = omega / const.c * mode_index
intensity = np.abs(field)**2
absorbed = 0.5 * omega * const.epsilon_0 * np.sum(eps.imag * intensity)
guided = 0.5 * beta_si.real / (omega * const.mu_0) * np.sum(intensity)
alpha_energy = absorbed / guided / 100
assert abs(alpha_energy / alpha - 1) < 1e-4

# Stepwise propagation of electric field E and scaled magnetic field H
n_complex = mode_index.real + 1j * kappa


def transfer(length_cm, lam_cm=wavelength_cm):
    """Matrix taking (E, H) over a length, from 2**20 short Taylor steps."""
    k0 = 2 * np.pi / lam_cm
    generator = 1j * k0 * np.array([[0, 1], [n_complex**2, 0]])
    small = generator * length_cm / 2**20
    term = np.eye(2, dtype=complex)
    total = term.copy()
    for order in range(1, 25):
        term = term @ small / order
        total = total + term
    return np.linalg.matrix_power(total, 2**20)


def propagate(length_cm):
    """Return power ratio and amplitude ratio of the forward wave."""
    start = np.array([1, n_complex])
    end = transfer(length_cm) @ start
    flux_start = (start[0] * np.conj(start[1])).real
    flux_end = (end[0] * np.conj(end[1])).real
    return flux_end / flux_start, abs(end[0])


power_1cm, amplitude_1cm = propagate(1.0)
loss_from_flux = -10 * np.log10(power_1cm)
loss_from_amplitude = -20 * np.log10(amplitude_1cm)
wrong_from_fields = -10 * np.log10(amplitude_1cm)
assert abs(loss_from_flux - loss_db) < 1e-6
assert abs(loss_from_amplitude - loss_db) < 1e-6
assert abs(wrong_from_fields - halved_db) < 1e-6
assert abs(-20 * np.log10(power_1cm) - doubled_db) < 1e-6
assert abs(loss_db - 0.35) < 0.005

long_cm = 5.0
power_long, _ = propagate(long_cm)
right_long = 10**(-loss_db * long_cm / 10)
wrong_long = 10**(-halved_db * long_cm / 10)
assert abs(power_long - right_long) < 1e-6
assert abs(wrong_long**2 - power_long) < 1e-6
half_power_cm = np.log(2) / alpha
assert abs(propagate(half_power_cm)[0] - 0.5) < 1e-6

# Neglected effect 1: bare facets of a 1 cm chip, plane-wave estimate
chip_cm = 1.0
reflectance = abs((n_complex - 1) / (n_complex + 1))**2
facet_db = -10 * np.log10(1 - reflectance)
round_factor = reflectance * np.exp(-alpha * chip_cm)
fringe_db = 20 * np.log10((1 + round_factor) / (1 - round_factor))
period_cm = wavelength_cm**2 / (2 * mode_index.real * chip_cm)
transmission = []
for fraction in np.linspace(0, 1, 401):
    matrix = transfer(chip_cm, wavelength_cm + fraction * period_cm)
    front = np.linalg.solve(matrix, np.array([1, 1], dtype=complex))
    transmission.append(1 / abs((front[0] + front[1]) / 2)**2)
fringe_scan = 10 * np.log10(max(transmission) / min(transmission))
# The finite number of scan points sets this tolerance
assert abs(fringe_scan - fringe_db) < 2e-3

# Neglected effect 2: two-photon and free-carrier absorption, rough values
tpa_cm_per_gw = 0.7
area_um2 = 0.1
lifetime_ns = 1.0
carrier_cross_cm2 = 1.5e-17
photon_j = const.h * const.c / (wavelength_nm * 1e-9)


def nonlinear_rates(power_w):
    """Two-photon and free-carrier absorption coefficients in 1/cm."""
    intensity_w = power_w / (area_um2 * 1e-8)
    two_photon = tpa_cm_per_gw * 1e-9 * intensity_w
    density = lifetime_ns * 1e-9 * two_photon * intensity_w / (2 * photon_j)
    return two_photon, carrier_cross_cm2 * density


nonlinear_results = []
for power_mw in (1.0, 10.0):
    p_in = power_mw * 1e-3
    solution = solve_ivp(
        lambda z, p: -(alpha + sum(nonlinear_rates(p))) * p,
        (0, chip_cm), [p_in], rtol=1e-10, atol=1e-16)
    assert solution.success
    p_out = solution.y[0, -1]
    extra_db = 10 * np.log10(p_in / p_out) - loss_db * chip_cm
    upper = db_factor * sum(nonlinear_rates(p_in)) * chip_cm
    lower = db_factor * sum(nonlinear_rates(p_out)) * chip_cm
    assert lower < extra_db < upper
    nonlinear_results.append((power_mw, *nonlinear_rates(p_in), extra_db))

print(f"Imaginary effective index: {kappa:.1e}")
print(f"Vacuum wavelength: {wavelength_nm:.0f} nm = {wavelength_cm:.3e} cm")
print(f"Vacuum wavenumber k0: {k0_cm:.1f} 1/cm")
print(f"Amplitude coefficient k0*kappa: {amplitude_rate:.6f} 1/cm")
print(f"Power coefficient alpha: {alpha:.6f} 1/cm")
print(f"Factor 10/ln(10): {db_factor:.6f} dB")
print(f"Correct power loss: {loss_db:.4f} dB/cm")
print(f"Wrong loss, amplitude rate used: {halved_db:.4f} dB/cm")
print(f"Wrong loss, 20 log10 of power: {doubled_db:.4f} dB/cm")
print(f"Core index, cladding index: {core_index}, {clad_index}")
print(f"Core thickness: {core_nm:.0f} nm")
print(f"Real mode index, grid: {mode_index.real:.4f}")
print(f"Real mode index, dispersion relation: {analytic_index:.4f}")
print(f"Core kappa giving the mode kappa: {core_kappa:.4e}")
print(f"Mode kappa from diagonalization: {mode_index.imag:.5e}")
print(f"alpha from absorbed/guided power: {alpha_energy:.6f} 1/cm")
print(f"Power ratio after 1 cm, propagated: {power_1cm:.6f}")
print(f"Amplitude ratio after 1 cm, propagated: {amplitude_1cm:.6f}")
print(f"Loss over 1 cm from power flux: {loss_from_flux:.4f} dB")
print(f"Loss over 1 cm from amplitude: {loss_from_amplitude:.4f} dB")
print(f"Long guide: {long_cm:.0f} cm")
print(f"Its transmission, propagated: {100 * power_long:.2f} %")
print(f"Its transmission, correct formula: {100 * right_long:.2f} %")
print(f"Its transmission, halved loss: {100 * wrong_long:.2f} %")
print(f"Length for half power: {half_power_cm:.2f} cm")
print(f"Facet reflectance, plane-wave estimate: {reflectance:.3f}")
print(f"Loss per bare facet: {facet_db:.2f} dB")
print(f"Fringe swing of 1 cm chip, formula: {fringe_db:.2f} dB")
print(f"Fringe swing of 1 cm chip, scan: {fringe_scan:.2f} dB")
print(f"Fringe period: {period_cm * 1e7:.4f} nm")
print(f"Rough two-photon coefficient: {tpa_cm_per_gw} cm/GW")
print(f"Rough effective area: {area_um2} um2")
print(f"Rough carrier lifetime: {lifetime_ns} ns")
print(f"Rough carrier cross-section: {carrier_cross_cm2:.1e} cm2")
for power_mw, two_photon, carrier, extra_db in nonlinear_results:
    print(f"At {power_mw:.0f} mW, two-photon rate: {two_photon:.2e} 1/cm")
    print(f"At {power_mw:.0f} mW, free-carrier rate: {carrier:.2e} 1/cm")
    print(f"At {power_mw:.0f} mW, added loss in 1 cm: {extra_db:.4f} dB")
print("OK")
```

Running it gives:

```
Imaginary effective index: 1.0e-06
Vacuum wavelength: 1550 nm = 1.550e-04 cm
Vacuum wavenumber k0: 40536.7 1/cm
Amplitude coefficient k0*kappa: 0.040537 1/cm
Power coefficient alpha: 0.081073 1/cm
Factor 10/ln(10): 4.342945 dB
Correct power loss: 0.3521 dB/cm
Wrong loss, amplitude rate used: 0.1760 dB/cm
Wrong loss, 20 log10 of power: 0.7042 dB/cm
Core index, cladding index: 3.48, 1.44
Core thickness: 220 nm
Real mode index, grid: 2.8514
Real mode index, dispersion relation: 2.8514
Core kappa giving the mode kappa: 1.0104e-06
Mode kappa from diagonalization: 1.00000e-06
alpha from absorbed/guided power: 0.081073 1/cm
Power ratio after 1 cm, propagated: 0.922126
Amplitude ratio after 1 cm, propagated: 0.960274
Loss over 1 cm from power flux: 0.3521 dB
Loss over 1 cm from amplitude: 0.3521 dB
Long guide: 5 cm
Its transmission, propagated: 66.67 %
Its transmission, correct formula: 66.67 %
Its transmission, halved loss: 81.65 %
Length for half power: 8.55 cm
Facet reflectance, plane-wave estimate: 0.231
Loss per bare facet: 1.14 dB
Fringe swing of 1 cm chip, formula: 3.76 dB
Fringe swing of 1 cm chip, scan: 3.76 dB
Fringe period: 0.0421 nm
Rough two-photon coefficient: 0.7 cm/GW
Rough effective area: 0.1 um2
Rough carrier lifetime: 1.0 ns
Rough carrier cross-section: 1.5e-17 cm2
At 1 mW, two-photon rate: 7.00e-04 1/cm
At 1 mW, free-carrier rate: 4.10e-05 1/cm
At 1 mW, added loss in 1 cm: 0.0031 dB
At 10 mW, two-photon rate: 7.00e-03 1/cm
At 10 mW, free-carrier rate: 4.10e-03 1/cm
At 10 mW, added loss in 1 cm: 0.0453 dB
OK
```
